# Why linear response and polaron linearity give different Hubbard U values: a program that tests the result

```python
"""
Result under test: in a metal-oxygen cluster the linear-response Hubbard U
measures charge-transfer curvature at fixed electron number, whereas the U that
enforces polaron piecewise linearity cancels electron-addition curvature.

Orbitals: one metal d and four oxygen p; L is their symmetric ligand combination.
K       kernel of the approximate functional, acting on site charges (eV)
phi     Hubbard projector cos(theta) d + sin(theta) L
f       electron fraction in the spin-up antibonding (polaron) state a
U_LR    1/chi0 - 1/chi for the spin-summed occupation of phi
U_PL    U for which the polaron level is equal at f = 0 and f = 1
Q       K_dd + K_LL - 2 K_dL
All energies are in eV and lengths in angstrom.
"""
from types import SimpleNamespace
import itertools
import numpy as np
from scipy import constants
from scipy.optimize import brentq
from scipy.special import erfc

COULOMB = constants.e / (4 * np.pi * constants.epsilon_0) * 1e10
DISTANCE, PERMITTIVITY = 2.0, 6.0
K_METAL, K_OXYGEN = 4.0, 5.0
LEVEL_GAP, HOPPING = 2.0, 0.8
D_ORBITAL = np.array([1.0, 0, 0, 0, 0])
LIGAND = np.array([0, 0.5, 0.5, 0.5, 0.5])
IONIC_CHARGE = np.array([0.0, 2, 2, 2, 2])


def build(hopping=HOPPING, level_gap=LEVEL_GAP, oxygen_hopping=0.0):
    """One-electron matrix and charge kernel of the square cluster."""
    h = np.zeros((5, 5))
    h[0, 0] = level_gap
    h[0, 1:] = h[1:, 0] = -hopping
    sites = DISTANCE * np.array([[0, 0], [1, 0], [0, 1], [-1, 0], [0, -1]])
    kernel = np.diag([K_METAL] + 4 * [K_OXYGEN])
    for i, j in itertools.permutations(range(5), 2):
        separation = np.linalg.norm(sites[i] - sites[j])
        kernel[i, j] = COULOMB / (PERMITTIVITY * separation)
        if i > 0 and j > 0 and separation < 1.5 * DISTANCE:
            h[i, j] = oxygen_hopping
    return h, kernel


def projector(theta):
    return np.cos(theta) * D_ORBITAL + np.sin(theta) * LIGAND


def scf(model, theta=0.0, f=0.0, U=0.0, alpha=0.0, stoner=0.0):
    """Self-consistent minimum of the five-orbital functional."""
    h, kernel = model
    phi = projector(theta)
    P = np.outer(phi, phi)
    rho = [np.diag(IONIC_CHARGE / 2) for _ in range(2)]
    filling = [np.array([1, 1, 1, 1, f]), np.array([1.0, 1, 1, 1, 0])]
    for _ in range(3000):
        dq = np.diag(rho[0] + rho[1]) - IONIC_CHARGE
        moment = rho[0][0, 0] - rho[1][0, 0]
        hams, levels, vectors, new = [], [], [], []
        for spin, sign in enumerate((1, -1)):
            n = phi @ rho[spin] @ phi
            H = h + alpha * P + np.diag(kernel @ dq) + U * (0.5 - n) * P
            H[0, 0] -= sign * stoner * moment / 2
            e, v = np.linalg.eigh(H)
            hams.append(H)
            levels.append(e)
            vectors.append(v)
            new.append((v * filling[spin]) @ v.T)
        change = max(np.abs(new[s] - rho[s]).max() for s in range(2))
        rho = [rho[s] + 0.7 * (new[s] - rho[s]) for s in range(2)]
        if change < 1e-12:
            break
    else:
        raise RuntimeError("self-consistency not reached")
    occ = [phi @ r @ phi for r in rho]
    dq = np.diag(rho[0] + rho[1]) - IONIC_CHARGE
    moment = rho[0][0, 0] - rho[1][0, 0]
    energy = (np.sum(h * (rho[0] + rho[1])) + dq @ kernel @ dq / 2
              + U / 2 * sum(n * (1 - n) for n in occ) - stoner * moment**2 / 4)
    return SimpleNamespace(level=levels[0][-1], levels=levels, hams=hams,
                           tops=[v[:, -1] for v in vectors], rho=rho,
                           occ=occ, energy=energy)


STEP = 1e-3


def bare_response(model, theta=0.0, U=0.0, stoner=0.0):
    """Response with all interaction potentials frozen."""
    phi = projector(theta)
    host = scf(model, theta, 0.0, U, stoner=stoner)
    totals = []
    for alpha in (STEP, -STEP):
        total = 0.0
        for H in host.hams:
            v = np.linalg.eigh(H + alpha * np.outer(phi, phi))[1]
            total += np.sum((phi @ v[:, :4])**2)
        totals.append(total)
    return (totals[0] - totals[1]) / (2 * STEP)


def linear_response(model, theta=0.0, U=0.0, stoner=0.0):
    chi0 = bare_response(model, theta, U, stoner)
    plus, minus = [sum(scf(model, theta, 0.0, U, a, stoner).occ)
                   for a in (STEP, -STEP)]
    chi = (plus - minus) / (2 * STEP)
    return chi0, chi, 1 / chi0 - 1 / chi


def drift(model, U, theta=0.0, stoner=0.0):
    """Polaron level at f = 1 minus that at f = 0."""
    return (scf(model, theta, 1.0, U, stoner=stoner).level
            - scf(model, theta, 0.0, U, stoner=stoner).level)


def linearity_U(model, theta=0.0, stoner=0.0):
    return brentq(lambda U: drift(model, U, theta, stoner), 0.5, 12, xtol=1e-9)


def reduced_kernel(kernel):
    basis = np.array([D_ORBITAL**2, LIGAND**2])
    return basis @ kernel @ basis.T


def curvature_formula(model, theta, f, U):
    """Derived two-level curvature: bare addition term minus relaxation."""
    K2 = reduced_kernel(model[1])
    state = scf(model, theta, f, U)
    basis = np.array([D_ORBITAL, LIGAND])
    phi2 = np.array([np.cos(theta), np.sin(theta)])
    transfer, projected, gaps = np.zeros(2), np.zeros(2), np.zeros(2)
    for s in range(2):
        a = basis @ state.tops[s]
        b = np.array([-a[1], a[0]])
        H2 = basis @ state.hams[s] @ basis.T
        gaps[s] = a @ H2 @ a - b @ H2 @ b
        transfer[s] = 2 * a[0] * b[0]
        projected[s] = 2 * (phi2 @ a) * (phi2 @ b)
    a = basis @ state.tops[0]
    weights, w_phi = a**2, (phi2 @ a)**2
    direction = np.array([1.0, -1.0])
    Q = direction @ K2 @ direction
    force = (direction @ K2 @ weights) * transfer
    force[0] -= U * w_phi * projected[0]
    M = Q * np.outer(transfer, transfer) - U * np.diag(projected**2)
    S = np.diag([(1 - f) / (2 * gaps[0]), 1 / (2 * gaps[1])])
    relaxation = force @ S @ np.linalg.solve(np.eye(2) + M @ S, force)
    return weights @ K2 @ weights - U * w_phi**2 - relaxation


def madelung(eta):
    """Potential at a unit charge from its images and background, unit cube."""
    total = -2 * eta / np.sqrt(np.pi) - np.pi / eta**2
    for cell in itertools.product(range(-5, 6), repeat=3):
        r = np.sqrt(sum(c * c for c in cell))
        if r > 0:
            G2 = (2 * np.pi * r)**2
            total += erfc(eta * r) / r + 4 * np.pi * np.exp(-G2 / (4 * eta**2)) / G2
    return total


model = build()
K2 = reduced_kernel(model[1])
Q = K2[0, 0] + K2[1, 1] - 2 * K2[0, 1]
host = scf(model)
s_host = host.occ[0]
w_d = host.tops[0][0]**2
weights = np.array([w_d, (LIGAND @ host.tops[0])**2])
assert abs(weights.sum() - 1) < 1e-9
B = weights @ K2 @ weights
chi0, chi, U_LR = linear_response(model)
U_PL = linearity_U(model)

# Linear response from finite perturbations against the derived kernel result.
assert abs(U_LR - Q) < 1e-4
for angle in np.radians([-10, -5, 5, 10]):
    n = scf(model, angle).occ[0]
    predicted = Q * s_host * (1 - s_host) / (n * (1 - n))
    assert abs(linear_response(model, angle)[2] - predicted) < 1e-3
U_test = 3.0
U_remaining = linear_response(model, U=U_test)[2]
assert abs(U_remaining - (Q - U_test / 2)) < 1e-4

# Janak relation and curvature formula against finite differences.
h_f = 1e-3
worst_curvature = 0.0
for angle, f, U in [(0, 0.3, 0), (0, 0.7, 4), (-0.15, 0.5, 3), (0.15, 0.2, 5)]:
    up, down = scf(model, angle, f + h_f, U), scf(model, angle, f - h_f, U)
    slope = (up.energy - down.energy) / (2 * h_f)
    assert abs(slope - scf(model, angle, f, U).level) < 1e-5
    numeric = (up.level - down.level) / (2 * h_f)
    error = abs(numeric - curvature_formula(model, angle, f, U))
    worst_curvature = max(worst_curvature, error)
assert worst_curvature < 1e-4
nodes, node_weights = np.polynomial.legendre.leggauss(10)
integral = sum(0.5 * g * curvature_formula(model, 0.0, 0.5 * (x + 1), U_LR)
               for x, g in zip(nodes, node_weights))
assert abs(integral - drift(model, U_LR)) < 1e-6

# The two values differ, and the localised limit isolates the ligand hole.
assert abs(U_PL - U_LR) > 0.1
U_frozen = B / w_d**2
U_initial = brentq(lambda U: curvature_formula(model, 0.0, 0.0, U), 0.5, 12)
hopping_rows = []
for hopping in (0.05, 0.4, 0.8, 1.2):
    trial = build(hopping=hopping)
    hopping_rows.append((hopping, scf(trial).occ[0],
                         linear_response(trial)[2], linearity_U(trial)))
    assert abs(hopping_rows[-1][2] - Q) < 2e-3
assert abs(hopping_rows[0][3] - K_METAL) < 0.05

# Projector dependence, crossing, and the polaron state as its own projector.
projector_rows = []
for degrees in (-10, -5, 0, 5, 10):
    angle = np.radians(degrees)
    projector_rows.append((degrees, scf(model, angle).occ[0],
                           linear_response(model, angle)[2],
                           linearity_U(model, angle)))
assert np.all(np.diff([row[2] for row in projector_rows]) < 0)
assert np.all(np.diff([row[3] for row in projector_rows]) > 0)
crossing = brentq(lambda x: linear_response(model, x)[2] - linearity_U(model, x),
                  np.radians(-10), 0.0, xtol=1e-7)
U_crossing = linearity_U(model, crossing)
n_crossing = scf(model, crossing).occ[0]
polaron_angle = np.arctan2(LIGAND @ host.tops[0], host.tops[0][0])
if abs(polaron_angle) > np.pi / 2:
    polaron_angle -= np.sign(polaron_angle) * np.pi
chi0_polaron = bare_response(model, polaron_angle)
assert abs(chi0_polaron) < 1e-8
U_PL_polaron = linearity_U(model, polaron_angle)

# Kernel changes invisible at fixed electron number.
c = np.array([0.3, -0.1, -0.1, -0.1, -0.1])
hidden = (model[0], model[1] + c[:, None] + c[None, :])
U_LR_hidden, U_PL_hidden = linear_response(hidden)[2], linearity_U(hidden)
assert abs(U_LR_hidden - U_LR) < 1e-5
assert abs(U_PL_hidden - U_PL) > 0.1
constant = madelung(2.0)
assert abs(constant - madelung(1.6)) < 1e-8
CELL = 10.0
image = constant * COULOMB / (PERMITTIVITY * CELL)
periodic = (model[0], model[1] + image)
assert abs(drift(periodic, U_LR) - drift(model, U_LR) - image) < 1e-8
U_LR_periodic, U_PL_periodic = linear_response(periodic)[2], linearity_U(periodic)
assert abs(U_LR_periodic - U_LR) < 1e-5

# Sizes of effects left out of the model.
STONER, LATTICE_SHIFT, OXYGEN_HOPPING = 0.7, 0.5, 0.3
U_PL_stoner = linearity_U(model, stoner=STONER)
assert abs(linear_response(model, stoner=STONER)[2] - U_LR) < 1e-5
U_PL_low = linearity_U(build(level_gap=LEVEL_GAP - LATTICE_SHIFT))
U_PL_high = linearity_U(build(level_gap=LEVEL_GAP + LATTICE_SHIFT))
U_PL_oxygen = linearity_U(build(oxygen_hopping=OXYGEN_HOPPING))
METAL_HOPPING, TRAP_DEPTH = 0.2, 1.0
leak = 0.5 * (1 - TRAP_DEPTH / np.hypot(TRAP_DEPTH, 2 * METAL_HOPPING))
thermal = constants.k * 300 / constants.e
host_gap = host.levels[0][-1] - host.levels[0][-2]

print(f"metal-oxygen distance {DISTANCE:.2f} angstrom; permittivity {PERMITTIVITY:.1f}")
print(f"ionic d-p level gap {LEVEL_GAP:.2f} eV; d-p hopping {HOPPING:.2f} eV")
print(f"on-site kernel: metal {K_METAL:.2f} eV, oxygen {K_OXYGEN:.2f} eV")
print(f"reduced kernel K_dd {K2[0,0]:.3f}, K_dL {K2[0,1]:.3f}, K_LL {K2[1,1]:.3f} eV")
print(f"charge-transfer kernel Q {Q:.3f} eV")
print(f"host d occupation per spin {s_host:.4f}; host gap {host_gap:.3f} eV")
print(f"polaron weights at U=0, f=0: d {weights[0]:.4f}, L {weights[1]:.4f}")
print(f"chi0 {chi0:.5f} per eV; chi {chi:.5f} per eV")
print(f"U_LR {U_LR:.3f} eV")
print(f"frozen addition curvature B {B:.3f} eV; frozen U {U_frozen:.3f} eV")
print(f"U for zero initial curvature, relaxed {U_initial:.3f} eV")
print(f"U_PL from equal end levels {U_PL:.3f} eV")
print(f"U_PL - U_LR {U_PL-U_LR:.3f} eV")
print(f"polaron d weight at U_PL, f=0 {scf(model, U=U_PL).tops[0][0]**2:.4f}")
for name, U in (("zero", 0.0), ("U_LR", U_LR), ("U_PL", U_PL)):
    ends = [scf(model, f=f, U=U) for f in (0.0, 0.5, 1.0)]
    bow = ends[1].energy - (ends[0].energy + ends[2].energy) / 2
    gain = sum(ends[2].occ) - sum(ends[0].occ)
    print(f"U={name}: level drift {ends[2].level-ends[0].level:.4f} eV, "
          f"midpoint energy error {bow:.4f} eV, d gain {gain:.4f}")
print(f"response U left with Hubbard U={U_test:.1f} eV on: {U_remaining:.3f} eV")
print(f"largest curvature-formula error {worst_curvature:.1e} eV")
print("hopping (eV), host d occupation per spin, U_LR (eV), U_PL (eV)")
for row in hopping_rows:
    print("  %.2f  %.4f  %.3f  %.3f" % row)
print("projector angle (deg), host occupation per spin, U_LR (eV), U_PL (eV)")
for row in projector_rows:
    print("  %d  %.4f  %.3f  %.3f" % row)
print(f"crossing: angle {np.degrees(crossing):.2f} deg, occupation {n_crossing:.4f}, "
      f"U {U_crossing:.3f} eV")
print(f"polaron-state projector: angle {np.degrees(polaron_angle):.2f} deg, "
      f"|chi0| below 1e-8 per eV, U_PL {U_PL_polaron:.3f} eV")
print(f"hidden kernel change c: metal {c[0]:.1f}, oxygen {c[1]:.1f} eV")
print(f"  then U_LR {U_LR_hidden:.3f} eV, U_PL {U_PL_hidden:.3f} eV")
print(f"cubic cell {CELL:.1f} angstrom: Madelung number {constant:.4f}, "
      f"image curvature {image:.3f} eV")
print(f"  uncorrected cell: U_LR {U_LR_periodic:.3f} eV, U_PL {U_PL_periodic:.3f} eV")
print(f"spin-polarisation parameter {STONER:.1f} eV: U_PL {U_PL_stoner:.3f} eV")
print(f"d level shifted by -/+ {LATTICE_SHIFT:.1f} eV: U_PL {U_PL_low:.3f} / "
      f"{U_PL_high:.3f} eV")
print(f"oxygen-oxygen hopping {OXYGEN_HOPPING:.1f} eV: U_PL {U_PL_oxygen:.3f} eV")
print(f"neighbour metal: hopping {METAL_HOPPING:.1f} eV, trap depth {TRAP_DEPTH:.1f} eV, "
      f"leaked weight {leak:.4f}")
print(f"  rough curvature change 2*leak*K_dd {2*leak*K_METAL:.3f} eV")
print(f"thermal energy at 300 K {thermal:.4f} eV; host gap / kT {host_gap/thermal:.0f}")
print("verified")
```

Printed output:

```
metal-oxygen distance 2.00 angstrom; permittivity 6.0
ionic d-p level gap 2.00 eV; d-p hopping 0.80 eV
on-site kernel: metal 4.00 eV, oxygen 5.00 eV
reduced kernel K_dd 4.000, K_dL 1.200, K_LL 1.824 eV
charge-transfer kernel Q 3.424 eV
host d occupation per spin 0.1545; host gap 3.742 eV
polaron weights at U=0, f=0: d 0.8455, L 0.1545
chi0 -0.11807 per eV; chi -0.08408 per eV
U_LR 3.424 eV
frozen addition curvature B 3.216 eV; frozen U 4.500 eV
U for zero initial curvature, relaxed 3.950 eV
U_PL from equal end levels 4.183 eV
U_PL - U_LR 0.759 eV
polaron d weight at U_PL, f=0 0.9028
U=zero: level drift 3.1301 eV, midpoint energy error -0.3918 eV, d gain 0.7682
U=U_LR: level drift 0.5878 eV, midpoint energy error -0.0740 eV, d gain 0.8379
U=U_PL: level drift -0.0000 eV, midpoint energy error -0.0002 eV, d gain 0.8525
response U left with Hubbard U=3.0 eV on: 1.924 eV
largest curvature-formula error 3.1e-07 eV
hopping (eV), host d occupation per spin, U_LR (eV), U_PL (eV)
  0.05  0.0024  3.424  4.001
  0.40  0.0774  3.424  4.045
  0.80  0.1545  3.424  4.183
  1.20  0.2092  3.424  4.384
projector angle (deg), host occupation per spin, U_LR (eV), U_PL (eV)
  -10  0.0517  9.118  3.463
  -5  0.0970  5.107  3.749
  0  0.1545  3.424  4.183
  5  0.2226  2.586  4.831
  10  0.2990  2.135  5.821
crossing: angle -2.09 deg, occupation 0.1291, U 3.980 eV
polaron-state projector: angle -23.15 deg, |chi0| below 1e-8 per eV, U_PL 3.196 eV
hidden kernel change c: metal 0.3, oxygen -0.1 eV
  then U_LR 3.424 eV, U_PL 4.779 eV
cubic cell 10.0 angstrom: Madelung number -2.8373, image curvature -0.681 eV
  uncorrected cell: U_LR 3.424 eV, U_PL 3.303 eV
spin-polarisation parameter 0.7 eV: U_PL 3.812 eV
d level shifted by -/+ 0.5 eV: U_PL 4.229 / 4.149 eV
oxygen-oxygen hopping 0.3 eV: U_PL 4.241 eV
neighbour metal: hopping 0.2 eV, trap depth 1.0 eV, leaked weight 0.0358
  rough curvature change 2*leak*K_dd 0.286 eV
thermal energy at 300 K 0.0259 eV; host gap / kT 145
verified
```
